# Isotope disorder in diamond: limits and scaling of the Raman shift and width

## Premises and conventions

- The crystal is harmonic, its force constants do not depend on isotope mass, and isotopes occupy sites independently.
- The $^{13}$C fraction is $y$, the mean mass is $\bar M=(1-y)M_{12}+yM_{13}$, and $\mu=(M_{13}-M_{12})/M_{12}$.
- Shifts are measured from the virtual crystal, in which every atom has mass $\bar M$. Its mode frequency is $\omega$.
- Mode energy decays as $e^{-t/\tau}$, so the full width at half maximum is $\Gamma=1/\tau$ in angular frequency, or $\Gamma/2\pi c$ in wavenumbers.

With $N$ cells and $\sum_s|\mathbf e_s|^2=1$ in each cell, Tamura's rate is

$$\frac1{\tau_{qj}}=\frac{\pi\omega^2}{2N}\sum_{q'j'}\delta(\omega-\omega')\sum_s g_s\,|\mathbf e_s^*(q'j')\cdot\mathbf e_s(qj)|^2,\qquad g=\sum_i f_i\Big(1-\frac{M_i}{\bar M}\Big)^2 .$$

## From the rate to one function

Let $\epsilon=1-M_i/\bar M$ at each site. The equation of motion acquires the perturbation $\omega^2\epsilon$, with $\langle\epsilon\rangle=0$ and $\langle\epsilon^2\rangle=g$. To second order (Born order) the self-energy is

$$\Sigma=g\,\omega^4G,\qquad G=\int\frac{\nu(\omega')\,d\omega'}{\omega^2-\omega'^2+i0},$$

where $\nu$ is the density of modes normalised to one. This scalar $G$ suffices because diamond's sites are equivalent and tetrahedral. The pole at $\omega^2+\Sigma$ gives $\Delta=\mathrm{Re}\,\Sigma/2\omega$ and $\Gamma=-\mathrm{Im}\,\Sigma/\omega$:

$$\Delta=\frac{g\omega^3}{2}\,P\!\!\int\frac{\nu(\omega')\,d\omega'}{\omega^2-\omega'^2},\qquad \Gamma=\frac{\pi}{2}g\,\omega^2\nu(\omega)=\frac{\pi}{6}V_0\,g\,\omega^2D(\omega).$$

Here $V_0$ is the volume per atom and $D=3\nu/V_0$ counts modes per volume and angular frequency.

**Dimensional analysis.** Since $\nu$ is a time, $\omega\nu$ is a pure number. For a spectrum with one scale $\omega_m$, both $\Delta/\omega$ and $\Gamma/\omega$ are $g$ times a function of $x=\omega/\omega_m$.

## Frequency regimes

We assume the model spectrum $\nu=16\,\omega^2\sqrt{\omega_m^2-\omega^2}/(\pi\omega_m^4)$ up to the cutoff $\omega_m$. Its integrals give

$$\frac{\Delta}{\omega}=2g\,x^2(2x^2-1),\qquad \frac{\Gamma}{\omega}=8g\,x^3\sqrt{1-x^2}.$$

- **Low $x$ (Klemens limit).** $\Gamma/\omega\simeq8gx^3(1-x^2/2)$ and $\Delta/\omega\simeq-2gx^2(1-2x^2)$. For a Debye spectrum, $\nu=V_0\omega^2/(2\pi^2v^3)$ gives $\Gamma=V_0g\omega^4/(4\pi v^3)$.
- **Near the cutoff.** With $\delta=1-x$, $\Gamma/\omega\simeq8g\sqrt{2\delta}\,(1-13\delta/4)$ and $\Delta/\omega\simeq2g(1-6\delta)$.
- **Crossovers.** The shift changes sign at $x=1/\sqrt2$. Setting $x=\cos\varphi$, $|\Delta|=\Gamma$ means $|\tan2\varphi|=1/2$, so the width exceeds the shift's magnitude between $x=$ 0.230 and $x=$ 0.973.

## Composition and mass contrast

For two isotopes,

$$g=\frac{y(1-y)\mu^2}{(1+y\mu)^2}.$$

- **Small $y$:** $g\simeq\mu^2y[1-(1+2\mu)y]$.
- **Small $z=1-y$:** $g\simeq\eta^2z[1-(1-2\eta)z]$, with $\eta=\mu/(1+\mu)$.
- **Between them:** $g$ peaks at $y=1/(2+\mu)$, with $g_{\max}=\mu^2/[4(1+\mu)]$. For carbon masses of 12 and 13.003 amu the peak is at $y=$ 0.480.
- **Small $\mu$:** $g\simeq y(1-y)\mu^2(1-2y\mu)$.
- **Large $\mu$:** $g\simeq[(1-y)/y]\,[1-2/(y\mu)]$. The two leading terms meet at $y\mu=1$.

The virtual-crystal frequency is $\omega=\omega_{12}(1+y\mu)^{-1/2}$. For small $\mu$ its fall starts at order $\mu$, whereas the disorder shift starts at order $\mu^2$.

## Where Born order stops

**Mass contrast.** The next self-energy term is $\omega^6\langle\epsilon^3\rangle G^2$, with $\langle\epsilon^3\rangle=y(1-y)(2y-1)d^3$ and $d=\mu/(1+y\mu)$. In the model $|\omega^2G|=4x^2$, so its magnitude relative to $\Sigma$ is

$$r_3=4x^2d\,|1-2y| .$$

The crossover is $r_3=1$. This term vanishes at $y=1/2$.

**Cutoff.** Moving $\omega^2$ by $|\Sigma|=4gx^4\omega_m^2$ changes $\sqrt{\omega_m^2-\omega^2}$ by the relative amount $r_e=2gx^4/(1-x^2)$, to first order. As $x\to1$, $r_e$ reaches one at $1-x^2\simeq2g$.

## Numbers for $^{12}$C–$^{13}$C diamond

The compiled Raman frequency is 1332 cm⁻¹ (arXiv:cond-mat/0412643). We assign it to $y=0$ and assume $x=$ 0.98 for the Raman mode. Both $\omega$ and $\omega_m$ scale as $\bar M^{-1/2}$, so $x$ stays fixed. The results below are the model's.

| $y$ | $\omega$ (cm⁻¹) | $g$ | $\Delta$ (cm⁻¹) | $\Gamma$ (cm⁻¹) | $r_3$ |
|---|---|---|---|---|---|
| 0.01 | 1331.4 | 6.90 × 10⁻⁵ | 0.163 | 0.138 | 0.314 |
| 0.5 | 1305.0 | 0.00161 | 3.71 | 3.15 | 0 |
| 0.99 | 1280.1 | 5.90 × 10⁻⁵ | 0.134 | 0.113 | 0.291 |

At $y=1/2$ the line lies at $\omega+\Delta=$ 1308.7 cm⁻¹, and $r_e=$ 0.0750. The shift exceeds the width because the assumed $x$ lies above the upper crossover.

For the acoustic end, take a Debye spectrum with the compiled Debye temperature 2250 K (Råsander 2015), also assigned to $y=0$ and scaled as $\bar M^{-1/2}$. Then $\Gamma=(3\pi/2)g\omega^4/\omega_D^3$. At 100 cm⁻¹ and $y=1/2$ this gives $1/\tau=$ 3.97 × 10⁷ s⁻¹. The model spectrum used for the Raman mode has a low-frequency coefficient 2.59 times as large, so the acoustic rate depends on which spectrum is chosen.